# Image energy of a point charge in a cubic, weakly anisotropic cell, part 2

A point charge $q$ is repeated on a simple cubic lattice of edge $L$, with a neutralizing uniform background, in a medium with dielectric tensor $\varepsilon=\bar\varepsilon(1+\eta)$, where $\bar\varepsilon=\frac13\mathrm{tr}\,\varepsilon$ and $\mathrm{tr}\,\eta=0$. Axes lie along the cube edges; $\Omega$ is the cell volume. In atomic units, the repetition adds $E=\frac12q^2v$ to the energy of the isolated charge in the same medium. Here $v=w(0)$, and $w(\mathbf r)$ is the periodic minus the isolated potential of a unit charge. The result stated at the start, whose constants $c_E$ and $c_T$ are still to be derived, is

$$ E = -\frac{\alpha q^2}{2\bar\varepsilon L}\left[\,1 + c_E D + 2 c_T O + O(\eta^3)\right], $$

$$ D = \sum_i \eta_{ii}^2, \qquad O = \sum_{i<j}\eta_{ij}^2 . $$

For integer vectors $\mathbf n$ with direction $\hat{\mathbf n}$, let $h=\hat{\mathbf n}\cdot\eta\cdot\hat{\mathbf n}$. Then $v$ is the limit $s\to0$ of $1/(\pi\bar\varepsilon L)$ times the sum over $\mathbf n\neq0$ minus the integral of $(1-h+h^2-\dots)\,e^{-s^2n^2}/n^2$. The zeroth-order bracket tends to $-\pi\alpha$, with $\alpha=2.837297$; the linear term vanishes. Averaging over the cube's symmetry operations gives

$$ \langle h^2\rangle = \left(\tfrac2{15}+\tfrac\kappa2\right)D + \left(\tfrac4{15}-\tfrac{2\kappa}3\right)O , $$

$$ \kappa = \hat n_x^4+\hat n_y^4+\hat n_z^4-\tfrac35 . $$

Also used:

- Section 1.1: averaging $w$ over a Gaussian of variance $\tau^2$ per axis gives $s^2=2\pi^2\tau^2/L^2$. In an isotropic medium the bracket is then $S(s) = -\pi\alpha + s^2$, up to exponentially small terms.
- Section 1.2: $\mathbf r = \varepsilon^{1/2}\mathbf u$ gives $\nabla_r\cdot\varepsilon\nabla_r = \nabla_u^2$ and $\delta(\mathbf r) = \delta(\mathbf u)/\sqrt{\det\varepsilon}$.
- Section 1.3: the Ewald sum, with lattice vectors $\mathbf R$, reciprocal vectors $\mathbf G$, any $\gamma>0$ and $\rho^2=\mathbf R\cdot\varepsilon^{-1}\cdot\mathbf R$, is

$$ v = \sum_{\mathbf R\neq0}\frac{\mathrm{erfc}(\gamma\rho)}{\sqrt{\det\varepsilon}\,\rho} + \frac{4\pi}{\Omega}\sum_{\mathbf G\neq0}\frac{e^{-\mathbf G\cdot\varepsilon\cdot\mathbf G/4\gamma^2}}{\mathbf G\cdot\varepsilon\cdot\mathbf G} - \frac{2\gamma}{\sqrt{\pi\det\varepsilon}} - \frac{\pi}{\Omega\gamma^2}. $$

- Section 1.4: the test tensor is $\varepsilon = 1+\frac14 T$ with $L=1$, for which $v=-2.86670140$, and

$$ T = \begin{pmatrix}0.5&0.3&-0.2\\0.3&-0.8&0.4\\-0.2&0.4&0.3\end{pmatrix}. $$

- Section 1.6: a tetragonal cell with $c/a=1.1$ and $\eta = t\,\mathrm{diag}(-1,-1,2)$ has

$$ \left.\frac{d\ln E}{dt}\right|_{t=0} = 0.09862 . $$

### 2.2 Two lattice constants are enough

Insert the average into the sum. In the integral the mean of $\kappa$ is zero, so only the parts without $\kappa$ remain there. These parts are $\frac2{15}(D+2O)$ in both sum and integral, and they multiply the same bracket as at zeroth order, with limit $-\pi\alpha$. The parts with $\kappa$ need one new constant,

$$ \sigma = \lim_{s\to0}\frac1\pi\sum_{\mathbf n\neq0}\frac{\kappa\,e^{-s^2n^2}}{n^2} = 0.531000 . $$

The second-order contribution to $v$ is therefore

$$ v_2 = \frac{1}{\bar\varepsilon L}\left[-\tfrac2{15}\alpha\,(D+2O) + \sigma\left(\tfrac12D-\tfrac23O\right)\right]. $$

Divide by the zeroth-order value $-\alpha/(\bar\varepsilon L)$. The coefficient of $D$ is $\frac2{15}-\frac{\sigma}{2\alpha}$, and that of $O$ is $\frac4{15}+\frac{2\sigma}{3\alpha}$. Writing the latter as $2c_T$ gives the result stated at the start, with

$$ c_E = \frac2{15}-\frac{\sigma}{2\alpha} = 0.039758, \qquad c_T = \frac2{15}+\frac{\sigma}{3\alpha} = 0.195717 . $$

Both are positive: at fixed trace, a small traceless part makes the image energy of the simple cube more negative. Compared with the value $\frac2{15}$ that both constants would have without $\kappa$, the angular weight lowers $c_E$ by about 70% and raises $c_T$ by about 47%.

The tensor of section 1.4 provides a check. There $\bar\varepsilon=1$ and $\eta=\frac14T$, so $D=0.06125$ and $O=0.018125$. The formula predicts a relative change of

$$ 0.039758\times0.06125 + 2\times0.195717\times0.018125 = 0.00953 . $$

The full value is $2.866701/2.837297-1=0.01036$. The difference of $0.00083$ is the contribution of third and higher orders for entries of $\eta$ up to $0.2$. A sharper test takes the curvature of $v$ at $t=0$ for $\varepsilon=1+t\eta$ and $L=1$. For $\eta=\mathrm{diag}(1,-0.7,-0.3)$, for $\eta$ with zero diagonal and all other entries one, and for $\eta=T$, half the second derivative agreed with $-\alpha(c_ED+2c_TO)$ within $10^{-5}$.

### 2.3 A uniaxial medium and its orientation

Let the medium have one special axis along the unit vector $\mathbf a$, with constants

$$ \varepsilon_\parallel=\bar\varepsilon(1+2t), \qquad \varepsilon_\perp=\bar\varepsilon(1-t), \qquad \eta_{ij}=t\,(3a_ia_j-\delta_{ij}). $$

Set $p=\sum_{i<j}a_i^2a_j^2$, so that $\sum_ia_i^4=1-2p$. Then

$$ D = t^2\sum_i(3a_i^2-1)^2 = t^2\left[9(1-2p)-6+3\right] = t^2(6-18p), \qquad O=9t^2p , $$

$$ \frac{\delta E}{E} = t^2\left[6c_E+18p\,(c_T-c_E)\right]. $$

Turning the axis relative to the cube changes the energy at second order and not at first. The change is smallest along a cube edge ($p=0$) and largest along a body diagonal ($p=\frac13$), where it is $6c_Tt^2$. For these two directions the relative changes are:

| $t$ | axis | full | second order |
|---|---|---|---|
| 0.05 | [001] | 0.00061 | 0.00060 |
| 0.05 | [111] | 0.00284 | 0.00294 |
| 0.10 | [001] | 0.00246 | 0.00239 |
| 0.10 | [111] | 0.01109 | 0.01174 |
| 0.20 | [001] | 0.00958 | 0.00954 |
| 0.20 | [111] | 0.04304 | 0.04697 |

At $t=0.2$ the ratio $\varepsilon_\parallel/\varepsilon_\perp$ is already $1.4/0.8=1.75$, and yet the energy moves by 1% for [001] and 4% for [111]. For [001] the gap between the last two columns is smaller at $t=0.2$ than at $t=0.1$, so a cubic term alone does not describe the remainder there. At small $t$ the remainder does fall off as it should: between $t=0.01$ and $t=0.005$ it shrinks by more than a factor of six in both directions, where a pure cubic law would give eight. The table covers $t>0$ only. For weaker screening along the axis the expansion fails sooner: at $t=-0.2$ the full changes are $0.0044$ for [001] and $0.0584$ for [111], against $0.0095$ and $0.0470$ at second order. For [001] the change turns negative just below $t=-0.25$, reaching $-0.017$ at $t=-0.3$ and $-0.25$ at $t=-0.4$.

### 2.4 Which scalar constant to use

It is convenient to replace the tensor by one number. To second order the three usual means give

$$ \frac{3}{\mathrm{tr}\,\varepsilon} = \frac1{\bar\varepsilon}, \qquad (\det\varepsilon)^{-1/3} = \frac1{\bar\varepsilon}\left(1+\tfrac16\mathrm{tr}\,\eta^2\right), \qquad \tfrac13\mathrm{tr}\,\varepsilon^{-1} = \frac1{\bar\varepsilon}\left(1+\tfrac13\mathrm{tr}\,\eta^2\right). $$

The second follows from $\ln\det(1+\eta)=\mathrm{tr}(\eta-\frac12\eta^2)=-\frac12\mathrm{tr}\,\eta^2$, and the third from $(1+\eta)^{-1}=1-\eta+\eta^2$. All three are correct at first order. Since $\mathrm{tr}\,\eta^2=D+2O$, the coefficients $0$, $\frac16$ and $\frac13$ compare directly with $c_E=0.040$ for a diagonal $\eta$ and $c_T=0.196$ for an off-diagonal one. In a simple cubic cell with weak anisotropy, the arithmetic mean is therefore the closest of the three when the principal axes lie along the edges. The geometric mean is the closest when $\eta$ is purely off-diagonal, as for a [111] axis.

### 2.5 A cell that is not quite cubic

A crystal with an anisotropic dielectric tensor lacks cubic symmetry, so a supercell built from it is in general at best nearly cubic. Let the cell be orthorhombic with edges $Le^{e_i}$ and $\sum_ie_i=0$, so that $L^3$ is its volume, and let $\eta$ be diagonal in the same axes.

The substitution $\mathbf r=\varepsilon^{1/2}\mathbf u$ of section 1.2 turns this into an isotropic problem with unit dielectric constant. Its edges are $Le^{e_i}/\sqrt{\bar\varepsilon(1+\eta_i)}$, where $\eta_i=\eta_{ii}$, and $v$ gains a factor $1/\sqrt{\det\varepsilon}$. The new cell has the volume $\Lambda^3$ with $\Lambda=L(\det\varepsilon)^{-1/6}$, and its edges are $\Lambda e^{g_i}$ with $\sum_ig_i=0$ and $g_i=e_i-\frac12\eta_i$ to first order.

For an isotropic medium, permuting the edges cannot change $v$. A linear term in $g$ must then be proportional to $\sum_ig_i=0$. A symmetric quadratic term combines $\sum_ig_i^2$ and $(\sum_ig_i)^2=0$. So, with one unknown constant $K$,

$$ v = -\frac{1}{\sqrt{\det\varepsilon}}\,\frac{\alpha}{\Lambda}\left(1-K\sum_ig_i^2\right) = -\frac{\alpha}{L}(\det\varepsilon)^{-1/3}\left(1-K\sum_ig_i^2\right). $$

Using the determinant from section 2.4 and keeping second order,

$$ v = -\frac{\alpha}{\bar\varepsilon L}\left[1+\tfrac16\sum_i\eta_i^2-K\sum_i\left(e_i-\tfrac12\eta_i\right)^2\right]. $$

For the cube, $e_i=0$, this must reproduce $c_E\sum_i\eta_i^2$. Hence $\frac16-\frac K4=c_E$, or $K=4(\frac16-c_E)=0.508$. Expanding the square,

$$ v = -\frac{\alpha}{\bar\varepsilon L}\left[1+c_E\sum_i\eta_i^2+K\sum_ie_i\eta_i-K\sum_ie_i^2\right]. $$

The third term is linear in the anisotropy and in the departure from the cube. For the tetragonal cell of section 1.6, $\ln1.1=0.0953$, so $e=(-0.0318,-0.0318,0.0635)$. With $\eta=t(-1,-1,2)$ the sum is $\sum_ie_i\eta_i=0.191\,t$, and the predicted slope is $0.508\times0.191=0.097$. The full lattice sum gave $0.0986$.

### 2.6 A gallium vacancy in gallium nitride

Wurtzite GaN is a semiconductor for power transistors and light emitters. The inputs below are model values, chosen to be of roughly the right size for this material and not quoted as measured data: lattice constants $a=3.19$ and $c=5.19$ Å, and static dielectric constants $\varepsilon_\perp=9.5$ and $\varepsilon_\parallel=10.4$. The charge is $q=-3$, the nominal charge of a gallium vacancy whose acceptor levels are filled. A 360-atom cell with edges $5a$, $3\sqrt3a$ and $3c$ measures $15.950\times16.576\times15.570$ Å. The cube of equal volume has $L=16.027$ Å, or 1.603 nm.

The trace mean is $\bar\varepsilon=(2\times9.5+10.4)/3=9.8$. With $e^2/4\pi\epsilon_0=14.400$ eV Å,

$$ E = -\frac{2.8373\times9\times14.400}{2\times9.8\times16.027}\ \text{eV} = -1.171\ \text{eV} = -0.0430\ \text{hartree}. $$

Anisotropy enters with $t=(10.4-9.5)/(3\times9.8)=0.0306$ and the axis along a cube edge. The relative change is $6c_Et^2=6\times0.0398\times0.0306^2=0.00022$, which is $-0.00026$ eV; the full lattice sum gives $-0.00027$ eV. Using one tensor component in place of the mean is a first-order error. In the same cube, $\varepsilon_\perp$ alone gives $-1.208$ eV and $\varepsilon_\parallel$ alone $-1.103$ eV. Measured from the full-tensor value, these are off by $-0.037$ and $+0.068$ eV.

The true cell shape matters more than the traceless part does in the cube. From the edges, $e=(-0.0048,\,0.0337,\,-0.0289)$ and $\sum_ie_i^2=0.00199$. At the trace mean the last term of section 2.5 gives $0.508\times0.00199\times1.171=+0.0012$ eV, equal to the lattice-sum result at this precision. With $\eta=(-0.0306,-0.0306,0.0612)$, $\sum_ie_i\eta_i=-0.00265$, and the mixed term contributes $+0.0016$ eV. Together with the $-0.00026$ eV found above this makes $+0.0013$ eV, which is also the lattice-sum value. So in the actual cell the traceless part acts with the opposite sign and about five times the strength, because the cell is short along the axis of stronger screening. The energy there is $-1.168$ eV.

### 2.7 What the model leaves out

A real defect charge is spread out. Let it be a Gaussian with standard deviation $b$ along each axis, and compare it with the same Gaussian in isolation. Its energy contains $w(\mathbf r-\mathbf r')$ averaged over two independent positions. Their difference has variance $\tau^2=2b^2$ per axis, so $s^2=4\pi^2b^2/L^2$. In an isotropic medium, section 1.1 showed that averaging raises $v$ by $s^2/(\pi\bar\varepsilon L)$ when $b\ll L$. Therefore

$$ \Delta E = \frac{q^2}{2}\,\frac{4\pi b^2}{\bar\varepsilon L^3} = \frac{2\pi q^2b^2}{\Omega\bar\varepsilon}. $$

For $b=1$ Å in the GaN cell this is $+0.020$ eV, far above the traceless shift.

Set beside real gallium nitride, the dielectric constants used here are typical in size, but they are rough and vary with temperature. Raising them by 3%, an illustrative figure, moves the energy by $+0.034$ eV; since $E\propto1/\bar\varepsilon$, a mean of 8.9 in place of 9.8 would move it by $-0.118$ eV. Of the assumptions sized here, the one with the largest consequence is that the ions respond fully. If they are held fixed at the geometry of the neutral defect, the electrons alone screen the added charge. With a rough constant of 5.3 the same charge would have an image energy of $-2.16$ eV, about 1 eV lower. That figure is for three electrons added at once. A fast optical transition moves one electron, and from the neutral state both energies are nine times smaller, $-0.24$ eV against $-0.13$ eV, a difference of $0.11$ eV. A transition that starts from a relaxed charged state involves both kinds of screening and is not described by either number alone. The continuum model also omits the atomic-scale response around the vacancy and the alignment of the potential between the defective and the perfect cell; neither has been sized here. The value $-1.17$ eV is thus a long-range electrostatic image energy and not a defect formation energy. Its negative, $+1.17$ eV, is one part of the correction to be added to a supercell energy.

For this near-cubic cell and this weak anisotropy, the trace mean is sufficient: used in the actual cell it leaves an error of $0.0013$ eV, or $0.0025$ eV if the cell is also replaced by the cube (in hexagonal $3\times3\times2$ and $3\times3\times3$ cells the trace mean alone is off by $0.01$ and $0.04$ eV). For this cell the errors lie below the effect of charge width, provided $b$ exceeds about $0.35$ Å, and below that of a 3% change in the dielectric data. A strongly elongated cell, or a larger anisotropy, calls for the full Ewald sum of section 1.3. The remaining digits are in the numerical output below.

## Table of computed values

```
alpha (simple cubic) = 2.837297
sigma (simple cubic) = 0.531000
cE = 0.039758
cT = 0.195717
general tensor, edge 1: regulated sum v = -2.86670139
general tensor, edge 1: Ewald v = -2.86670140
largest relative traceless slope, sc fcc bcc = 2.2e-10
tetragonal c/a = 1.1: relative slope dlnE/dt = 0.09862
geometric-mean coefficient per tr eta^2 = 0.1666
harmonic-mean coefficient per tr eta^2 = 0.3330
uniaxial model: t, axis, exact dE/E, second-order dE/E
  0.02 [001] 0.000097 0.000095
  0.02 [111] 0.000463 0.000470
  0.05 [001] 0.000611 0.000596
  0.05 [111] 0.002843 0.002936
  0.10 [001] 0.002460 0.002386
  0.10 [111] 0.011094 0.011743
  0.20 [001] 0.009580 0.009542
  0.20 [111] 0.043035 0.046972
GaN rough a, c = 3.19, 5.19 angstrom; charge = -3 e
GaN rough eps_perp, eps_par = 9.5, 10.4
trace mean = 9.8000; t = 0.03061
cell edges = 15.950, 16.576, 15.570 angstrom; atoms = 360
volume = 4116.4 angstrom^3
equal-volume cube edge = 16.0266 angstrom = 1.60266 nm
Coulomb constant e^2/(4 pi eps0) = 14.39965 eV angstrom
E cube, trace mean = -1.170584 eV
E cube, full tensor = -1.170850 eV
  the same in hartree = -0.043028
E cube, second-order formula = -1.170845 eV
traceless shift, exact = -0.000266 eV
traceless shift, second order = -0.000262 eV
E with eps_perp alone = -1.207550 eV
  error against full tensor = -0.036700 eV
E with eps_par alone = -1.103050 eV
  error against full tensor = 0.067800 eV
E actual cell, trace mean = -1.169396 eV
E actual cell, full tensor = -1.168106 eV
  shape shift at trace mean = 0.001187 eV
  traceless shift in actual cell = 0.001290 eV
shift for charge width 1.0 angstrom = 0.020185 eV
shift for eps raised by 3 percent = 0.034095 eV
E clamped ions, rough eps 5.3 = -2.164476 eV
```
